# Half-occupation eigenvalues and LSD ionization energies of He, Ne and Ar: a numerical check

```python
"""Half-occupation (transition-state) ionization energies of He, Ne and Ar.

Result under test, in local-spin-density (LSD) theory with spherical shells:
    I = E(1) - E(0) = -integral_0^1 eps(q) dq  ~  -eps(1/2)
q   : charge removed from the outermost minority-spin shell
E   : self-consistent total energy;  eps : eigenvalue of that shell
f   : 1 - q, the part of the removed electron that is still present
Leading midpoint error: -eps(1/2) - I ~ eps''(1/2)/24 if eps is smooth.
Hartree atomic units; exchange: Dirac, correlation: Perdew-Wang 1992.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def build_mesh(n_elements, r_max, degree=12):
    """Finite elements with Gauss-Lobatto nodes; u(0) = u(r_max) = 0."""
    poly = Legendre.basis(degree)
    x = np.concatenate(([-1.0], np.sort(poly.deriv().roots().real), [1.0]))
    wx = 2 / (degree * (degree + 1) * poly(x)**2)
    gaps = x[:, None] - x[None, :] + np.eye(degree + 1)
    bary = 1 / np.prod(gaps, axis=1)
    deriv = bary[None, :] / bary[:, None] / gaps
    np.fill_diagonal(deriv, 0.0)
    np.fill_diagonal(deriv, -deriv.sum(axis=1))
    edges = np.concatenate(([0.0], np.geomspace(0.1, r_max, n_elements)))
    size = n_elements * degree + 1
    r, w, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for k in range(n_elements):
        part = slice(k * degree, (k + 1) * degree + 1)
        half = (edges[k + 1] - edges[k]) / 2
        r[part] = edges[k] + half * (x + 1)
        w[part] += half * wx
        stiff[part, part] += deriv.T @ (wx[:, None] * deriv) / half
    inner = stiff[1:-1, 1:-1]
    w_in = w[1:-1]
    return {"r": r[1:-1], "w": w_in, "inverse": np.linalg.inv(inner),
            "edge": stiff[1:-1, -1],
            "kinetic": inner / 2 / np.sqrt(np.outer(w_in, w_in))}


def radial_states(mesh, potential, l, count):
    """Lowest eigenvalues and normalized u(r) for angular momentum l."""
    diagonal = potential + l * (l + 1) / (2 * mesh["r"]**2)
    values, vectors = eigh(mesh["kinetic"] + np.diag(diagonal),
                           subset_by_index=[0, count - 1])
    return values, vectors / np.sqrt(mesh["w"])[:, None]


# Perdew-Wang 1992 parameters: A, alpha1, beta1, beta2, beta3, beta4
PW_UNPOLARIZED = (0.031091, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294)
PW_POLARIZED = (0.015545, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517)
PW_STIFFNESS = (0.016887, 0.11125, 10.357, 3.6231, 0.88026, 0.49671)
F_CURVATURE = 1.709921


def pw_function(rs, parameters):
    """Perdew-Wang fit function and its derivative with respect to rs."""
    a, a1, b1, b2, b3, b4 = parameters
    s = np.sqrt(rs)
    q = 2 * a * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dq = a * (b1 / s + 2 * b2 + 3 * b3 * s + 4 * b4 * rs)
    log = np.log1p(1 / q)
    value = -2 * a * (1 + a1 * rs) * log
    slope = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dq / (q * q + q)
    return value, slope


def lsd_xc(n_up, n_dn):
    """Energy per electron and the two spin potentials."""
    n = np.maximum(n_up + n_dn, 1e-40)
    rs = (3 / (4 * np.pi * n))**(1 / 3)
    plus, minus = 2 * n_up / n, 2 * n_dn / n
    z = (n_up - n_dn) / n
    norm = 2**(4 / 3) - 2
    f = (plus**(4 / 3) + minus**(4 / 3) - 2) / norm
    df = 4 / 3 * (np.cbrt(plus) - np.cbrt(minus)) / norm
    e0, d0 = pw_function(rs, PW_UNPOLARIZED)
    e1, d1 = pw_function(rs, PW_POLARIZED)
    g, dg = pw_function(rs, PW_STIFFNESS)
    a, da = -g / F_CURVATURE, -dg / F_CURVATURE
    z4 = z**4
    ec = e0 + a * f * (1 - z4) + (e1 - e0) * f * z4
    ec_rs = d0 + da * f * (1 - z4) + (d1 - d0) * f * z4
    ec_z = (df * (a * (1 - z4) + (e1 - e0) * z4)
            + 4 * z**3 * f * (e1 - e0 - a))
    vx_up, vx_dn = -np.cbrt(6 * n_up / np.pi), -np.cbrt(6 * n_dn / np.pi)
    exc = ec + 0.75 * (n_up * vx_up + n_dn * vx_dn) / n
    common = ec - rs * ec_rs / 3
    return (exc, vx_up + common + (1 - z) * ec_z,
            vx_dn + common - (1 + z) * ec_z)


# nuclear charge, number of occupied s shells, number of occupied p shells
ATOMS = {"He": (2, 1, 0), "Ne": (10, 2, 1), "Ar": (18, 3, 2)}


def solve_atom(name, removed, mesh, start=None):
    """Self-consistent energy, outer minority eigenvalue and potentials."""
    charge, n_s, n_p = ATOMS[name]
    occupations = [[np.ones(n_s), 3 * np.ones(n_p)] for _ in range(2)]
    outer_l = 1 if n_p else 0
    occupations[1][outer_l][-1] -= removed
    electrons = charge - removed
    r, w = mesh["r"], mesh["w"]
    if start is None:
        guess = (charge - 1) / r * (1 - np.exp(-r * charge**(1 / 3)))
        start = np.concatenate((guess, guess))
    v_in = start.copy()
    inputs, residuals = [], []
    for iteration in range(150):
        rho = np.zeros((2, len(r)))
        band = 0.0
        for spin, v_spin in enumerate(np.split(v_in, 2)):
            for l in (0, 1):
                occ = occupations[spin][l]
                if len(occ) == 0:
                    continue
                eps, u = radial_states(mesh, v_spin - charge / r, l, len(occ))
                rho[spin] += u**2 @ occ
                band += eps @ occ
                if spin == 1 and l == outer_l:
                    outer = eps[-1]
        total = rho.sum(axis=0)
        hartree = mesh["inverse"] @ (w * total / r
                                     - mesh["edge"] * electrons) / r
        density = rho / (4 * np.pi * r**2)
        exc, v_up, v_dn = lsd_xc(density[0], density[1])
        v_out = np.concatenate((hartree + v_up, hartree + v_dn))
        energy = (band - np.sum(w * (rho * v_in.reshape(2, -1)).sum(axis=0))
                  + np.sum(w * total * (hartree / 2 + exc)))
        residual = v_out - v_in
        if np.max(np.abs(residual)) < 1e-8:
            return energy, outer, v_in
        inputs.append(v_in.copy())
        residuals.append(residual)
        inputs, residuals = inputs[-7:], residuals[-7:]
        v_next = v_in + 0.4 * residual
        if iteration >= 4:                      # Anderson acceleration
            d_in = np.diff(np.array(inputs), axis=0).T
            d_res = np.diff(np.array(residuals), axis=0).T
            coef = np.linalg.lstsq(d_res, residual, rcond=1e-12)[0]
            v_next = v_next - (d_in + 0.4 * d_res) @ coef
        v_in = v_next
    raise AssertionError("self-consistency not reached for " + name)


def gaussian_half_state(name):
    """Same half-occupied state in a Gaussian basis on a 3D grid."""
    _, n_s, n_p = ATOMS[name]
    basis = [[0, [0.05 * 2.2**k, 1.0]] for k in range(22)]
    if n_p:
        basis += [[1, [0.05 * 2.2**k, 1.0]] for k in range(15)]
    mol = gto.M(atom=name + " 0 0 0", basis={name: basis}, verbose=0)
    field = dft.UKS(mol)
    field.xc = "LDA_X,LDA_C_PW"
    field.grids.atom_grid = (120, 50)
    field.grids.prune = None
    field.conv_tol = 1e-9
    n_orb = n_s + 3 * n_p
    n_outer = 3 if n_p else 1

    def fixed_occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        occ[:, :n_orb] = 1.0
        occ[1, n_orb - n_outer:n_orb] -= 0.5 / n_outer
        return occ

    field.get_occ = fixed_occupations
    energy = field.kernel()
    return energy, field.mo_energy[1][n_orb - 1]


mesh = build_mesh(9, 20.0)

# Radial solver against the exact levels of a one-electron ion, Z = 18
for l, exact in ((0, [-162.0, -40.5, -18.0]), (1, [-40.5, -18.0])):
    levels, _ = radial_states(mesh, -18 / mesh["r"], l, len(exact))
    assert np.allclose(levels, exact, atol=1e-6, rtol=0)

# Functional and potentials against libxc
up = np.array([30.0, 1.0, 0.2, 0.03, 0.5, 0.004])
down = np.array([30.0, 0.7, 0.2, 0.01, 0.001, 0.003])
reference = dft.libxc.eval_xc("LDA_X,LDA_C_PW", (up, down), spin=1, deriv=1)
own = lsd_xc(up, down)
assert np.allclose(own[0], reference[0], atol=1e-5, rtol=0)
assert np.allclose(np.array(own[1:]).T, reference[1][0], atol=1e-5, rtol=0)

print(f"hartree in eV: {HARTREE_EV:.6f}")
rough_measured = {"He": 25.0, "Ne": 22.0, "Ar": 16.0}   # two figures, eV
step = 0.02
nodes, weights = leggauss(6)
nodes, weights = (nodes + 1) / 2, weights / 2
remainder = {}
half_eigenvalue = {}

for name in ATOMS:
    e_neutral, eps_neutral, v = solve_atom(name, 0.0, mesh)
    e_half, eps_half, v = solve_atom(name, 0.5, mesh, v)
    e_minus, eps_minus, _ = solve_atom(name, 0.5 - step, mesh, v)
    e_plus, eps_plus, _ = solve_atom(name, 0.5 + step, mesh, v)
    e_ion, eps_ion, _ = solve_atom(name, 1.0, mesh, v)
    half_eigenvalue[name] = eps_half
    ionization = e_ion - e_neutral

    # Janak's theorem: slope of total energies against the eigenvalue
    slope = (e_plus - e_minus) / (2 * step)
    assert abs(slope + eps_half) < 1e-4

    # Integral of eigenvalues; f = t**3 makes the integrand smooth for He
    integral = 0.0
    for t, weight in zip(nodes, weights):
        eps_t = solve_atom(name, 1 - t**3, mesh, v)[1]
        integral -= weight * 3 * t**2 * eps_t
    assert abs(integral - ionization) < 5e-5

    # Midpoint error and its leading Taylor estimate
    midpoint_error = -eps_half - ionization
    estimate = (eps_plus - 2 * eps_half + eps_minus) / step**2 / 24
    remainder[name] = abs(midpoint_error - estimate)

    # Independent Gaussian-basis calculation; tolerances cover basis error
    e_gauss, eps_gauss = gaussian_half_state(name)
    assert abs(eps_gauss - eps_half) < 5e-4
    assert abs(e_gauss - e_half) < 3e-3

    # Rough measured values: rounding alone can amount to 0.5 eV
    rough = rough_measured[name]
    assert abs(-eps_half * HARTREE_EV - rough) < 1.5
    assert abs(ionization * HARTREE_EV - rough) < 1.5
    assert rough + eps_neutral * HARTREE_EV > 4.0

    print(f"{name} E neutral: {e_neutral:.5f} hartree")
    print(f"{name} E ion: {e_ion:.5f} hartree")
    print(f"{name} E(1)-E(0): {ionization:.5f} hartree")
    print(f"{name} -eps(q=0): {-eps_neutral:.5f} hartree")
    print(f"{name} -eps(q=1/2): {-eps_half:.5f} hartree")
    print(f"{name} -eps(q=1): {-eps_ion:.5f} hartree")
    print(f"{name} dE/dq at q=1/2, differences: {slope:.5f} hartree")
    print(f"{name} -integral of eps dq: {integral:.5f} hartree")
    print(f"{name} midpoint error: {midpoint_error:.5f} hartree")
    print(f"{name} leading estimate eps''/24: {estimate:.5f} hartree")
    print(f"{name} -eps(1/2), Gaussian basis: {-eps_gauss:.5f} hartree")
    print(f"{name} -eps(q=0): {-eps_neutral * HARTREE_EV:.2f} eV")
    print(f"{name} -eps(q=1/2): {-eps_half * HARTREE_EV:.2f} eV")
    print(f"{name} E(1)-E(0): {ionization * HARTREE_EV:.2f} eV")
    print(f"{name} measured, rough input: {rough:.0f} eV")

# The leading estimate works for Ne and Ar and is much poorer for He
assert remainder["Ne"] < 2e-4 and remainder["Ar"] < 2e-4
assert remainder["He"] > 5 * max(remainder["Ne"], remainder["Ar"])

# Cusp at the empty minority channel of He: eps(f) - eps(0) ~ f**(1/3)
_, eps_empty, v_empty = solve_atom("He", 1.0, mesh)
shifts = [solve_atom("He", 1 - f, mesh, v_empty)[1] - eps_empty
          for f in (1e-6, 1e-5)]
exponent = np.log10(shifts[1] / shifts[0])
assert abs(exponent - 1 / 3) < 0.03
print(f"He cusp exponent, f from 1e-6 to 1e-5: {exponent:.3f}")

# Finer elements and a larger radius must not change the Ar result
eps_fine = solve_atom("Ar", 0.5, build_mesh(12, 25.0))[1]
mesh_change = abs(eps_fine - half_eigenvalue["Ar"])
assert mesh_change < 2e-6
print(f"Ar change of eps(1/2) on finer mesh: {mesh_change:.1e} hartree")

print("every check passed")
```

Printed output:

```
hartree in eV: 27.211386
He E neutral: -2.83446 hartree
He E ion: -1.94176 hartree
He E(1)-E(0): 0.89269 hartree
He -eps(q=0): 0.57026 hartree
He -eps(q=1/2): 0.90260 hartree
He -eps(q=1): 1.04523 hartree
He dE/dq at q=1/2, differences: 0.90259 hartree
He -integral of eps dq: 0.89269 hartree
He midpoint error: 0.00991 hartree
He leading estimate eps''/24: 0.00561 hartree
He -eps(1/2), Gaussian basis: 0.90260 hartree
He -eps(q=0): 15.52 eV
He -eps(q=1/2): 24.56 eV
He E(1)-E(0): 24.29 eV
He measured, rough input: 25 eV
Ne E neutral: -128.22992 hartree
Ne E ion: -127.41475 hartree
Ne E(1)-E(0): 0.81517 hartree
Ne -eps(q=0): 0.49785 hartree
Ne -eps(q=1/2): 0.80993 hartree
Ne -eps(q=1): 1.15349 hartree
Ne dE/dq at q=1/2, differences: 0.80994 hartree
Ne -integral of eps dq: 0.81517 hartree
Ne midpoint error: -0.00524 hartree
Ne leading estimate eps''/24: -0.00522 hartree
Ne -eps(1/2), Gaussian basis: 0.80993 hartree
Ne -eps(q=0): 13.55 eV
Ne -eps(q=1/2): 22.04 eV
Ne E(1)-E(0): 22.18 eV
Ne measured, rough input: 22 eV
Ar E neutral: -525.93979 hartree
Ar E ion: -525.35412 hartree
Ar E(1)-E(0): 0.58567 hartree
Ar -eps(q=0): 0.38222 hartree
Ar -eps(q=1/2): 0.58349 hartree
Ar -eps(q=1): 0.79787 hartree
Ar dE/dq at q=1/2, differences: 0.58349 hartree
Ar -integral of eps dq: 0.58567 hartree
Ar midpoint error: -0.00218 hartree
Ar leading estimate eps''/24: -0.00218 hartree
Ar -eps(1/2), Gaussian basis: 0.58349 hartree
Ar -eps(q=0): 10.40 eV
Ar -eps(q=1/2): 15.88 eV
Ar E(1)-E(0): 15.94 eV
Ar measured, rough input: 16 eV
He cusp exponent, f from 1e-6 to 1e-5: 0.334
Ar change of eps(1/2) on finer mesh: 1.7e-10 hartree
every check passed
```
